**Question.** An EUV mask carries equal lines and openings, with opening width $s$ and pitch $p=2s$. The lines are a model low-index film standing in for a Ru- or Pd-based absorber. Find the absorber's relative reflectance $T$ that gives two-beam contrast 1.

**Premises.** The mask is thin and the imaging is scalar and coherent. Orders 0 and +1 alone pass the pupil, with equal weight and no aberration. $T$ is the intensity reflected from a line divided by that from an opening, with $0\le T<1$. The line's phase differs from the opening's by $\pi$. The origin is at the centre of an opening.

## Wrong attempt: the answer below is incorrect

Give the openings the value 1 and the lines the value $-T$. Then

$$a_0=\frac{1-T}{2},\qquad a_1=\frac{1+T}{\pi}.$$

Setting $a_0=a_1$ gives

$$T=\frac{\pi-2}{\pi+2},$$

or 22.2 percent. **(Wrong.)**

## Symptom

By Parseval's theorem, $\sum_m|a_m|^2$ equals the mean relative reflected intensity, which is $(1+T)/2$ by the definition of $T$. The attempt's orders sum to $(1+T^2)/2$ instead. At its own answer this is 0.525, against the required 0.611.

## Faulty line

"Give the lines the value $-T$" puts an intensity ratio where an amplitude belongs. The line amplitude is $-t$, with $t=\sqrt T$.

## Mended derivation

Let $r(x)=1$ in the openings and $r(x)=-t$ on the lines. With

$$a_m=\frac1p\int_{-s/2}^{p-s/2} r(x)\,e^{-2\pi i m x/p}\,dx,$$

the orders for any $s/p$ between 0 and 1 are

$$a_0=\frac sp-t\left(1-\frac sp\right),\qquad a_m=(1+t)\,\frac{\sin(\pi m s/p)}{\pi m}\quad(m\neq0).$$

Two beams give the image

$$I(x)=a_0^2+a_1^2+2a_0a_1\cos\frac{2\pi x}{p}.$$

For $s/p=1/2$ and $0\le t<1$ both amplitudes are positive, so the contrast is

$$C=\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}=\frac{2a_0a_1}{a_0^2+a_1^2}=1-\frac{(a_0-a_1)^2}{a_0^2+a_1^2}.$$

Hence $C=1$ requires $a_0=a_1$:

$$\frac{1-t}{2}=\frac{1+t}{\pi}\quad\Rightarrow\quad t=\frac{\pi-2}{\pi+2},\qquad T=t^2=\left(\frac{\pi-2}{\pi+2}\right)^2.$$

**Answer:** $t=$ 0.222 and $T=$ 4.93 percent.

## Size of the error

The wrong $T$ is too large by the factor $1/t=$ 4.50. A mask built to it has $\sqrt T=$ 0.471, so $a_0=$ 0.264 and $a_1=$ 0.468. Its contrast is 0.856 instead of 1, and its intensity minimum is 0.0416 of the clear-mask intensity instead of 0.

For the film, take the index $n+ik$ with time factor $e^{-i\omega t'}$, where $t'$ is time. Light crosses the thickness $d$ twice at normal incidence, and reflections at the film's surfaces are left out. Relative to the same path in vacuum, the line amplitude is

$$\exp\left[\frac{4\pi i}{\lambda}(n-1+ik)d\right].$$

A phase of $-\pi$ needs $d=\lambda/[4(1-n)]$, so that

$$T=\exp\left(-\frac{2\pi k}{1-n}\right),\qquad k=-\frac{(1-n)\ln T}{2\pi}.$$

At $\lambda=$ 13.5 nm and an assumed $n=$ 0.9, $d=$ 33.8 nm. The correct $T$ calls for $k=$ 0.0479, and the wrong one for $k=$ 0.0240. The slip therefore halves the specified extinction coefficient, because the wrong $T$ is the square root of the correct one.